# Piezoelectric polarization of biaxially strained zinc-blende films on (111) and (001): test program

```python
# Result under test: a zinc-blende film with in-plane strain s and a free surface has
#   P_n = -2 sqrt(3) e14 s (C11 + 2 C12) / (C11 + 2 C12 + 4 C44)  for growth on [111],
#   P   = 0                                                     for growth on [001].
# e14: piezoelectric constant, P_x = 2 e14 s_yz (s_yz is tensor strain);
# C11, C12, C44: cubic elastic constants; n: unit growth normal;
# +[111] points from a cation to its nearest anion. P is taken at zero field
# unless the coupled problem with normal displacement field D_n = 0 is named.
# Internal units: GPa, C/m^2 and GV/m, which are mutually consistent.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, root

rng = np.random.default_rng(7)
I3 = np.eye(3)
N111 = np.ones(3) / np.sqrt(3)
N001 = np.array([0.0, 0.0, 1.0])


def stiffness(c11, c12, c44):
    c = c12 * np.einsum('ij,kl->ijkl', I3, I3)
    c = c + c44 * (np.einsum('ik,jl->ijkl', I3, I3)
                   + np.einsum('il,jk->ijkl', I3, I3))
    for i in range(3):
        c[i, i, i, i] += c11 - c12 - 2 * c44
    return c


def piezo(e14):
    e = np.zeros((3, 3, 3))
    for p in itertools.permutations(range(3)):
        e[p] = e14
    return e


def film_parts(n, s, c):
    """Imposed strain, free strain modes, and their elastic energy terms."""
    imposed = s * (I3 - np.outer(n, n))
    modes = np.array([(np.outer(n, a) + np.outer(a, n)) / 2 for a in I3])
    hess = np.einsum('aij,ijkl,bkl->ab', modes, c, modes)
    grad = np.einsum('aij,ijkl,kl->a', modes, c, imposed)
    return imposed, modes, hess, grad


def film_strain(n, s, c):
    """Minimize elastic energy over every strain the free surface permits."""
    imposed, modes, hess, grad = film_parts(n, s, c)
    return imposed + np.einsum('a,aij->ij', -np.linalg.solve(hess, grad), modes)


def polarization(e14, strain):
    return np.einsum('ijk,jk->i', piezo(e14), strain)


def formula_perp(s, c11, c12, c44):
    return -2 * s * (c11 + 2*c12 - 2*c44) / (c11 + 2*c12 + 4*c44)


def formula_p111(e14, s, c11, c12, c44):
    return -2*np.sqrt(3)*e14*s*(c11 + 2*c12) / (c11 + 2*c12 + 4*c44)


# Tensor forms from averaging random tensors over the tetrahedral point group
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            r = np.zeros((3, 3))
            for i in range(3):
                r[i, perm[i]] = signs[i]
            group.append(r)
assert len(group) == 24
t3 = rng.normal(size=(3, 3, 3))
t3 = t3 + t3.transpose(0, 2, 1)
avg3 = sum(np.einsum('ai,bj,ck,ijk->abc', r, r, r, t3) for r in group) / 24
assert abs(avg3[0, 1, 2]) > 1e-3
assert np.allclose(avg3, piezo(avg3[0, 1, 2]), atol=1e-12)
t4 = rng.normal(size=(3, 3, 3, 3))
t4 = t4 + t4.transpose(1, 0, 2, 3)
t4 = t4 + t4.transpose(0, 1, 3, 2)
t4 = t4 + t4.transpose(2, 3, 0, 1)
avg4 = sum(np.einsum('ai,bj,ck,dl,ijkl->abcd', r, r, r, r, t4)
           for r in group) / 24
assert np.allclose(avg4, stiffness(avg4[0, 0, 0, 0], avg4[0, 0, 1, 1],
                                   avg4[1, 2, 1, 2]), atol=1e-12)

# Film strain, polarization and moduli for random stable crystals
in_plane = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
for _ in range(20):
    k = (rng.uniform(110, 200), rng.uniform(30, 90), rng.uniform(30, 100))
    e_test, s_test = rng.uniform(-1, 1), rng.uniform(0.002, 0.02)
    c = stiffness(*k)
    st = film_strain(N111, s_test, c)
    perp = N111 @ st @ N111
    pol = polarization(e_test, st)
    assert np.isclose(perp, formula_perp(s_test, *k), rtol=1e-10, atol=1e-14)
    assert np.allclose(pol, formula_p111(e_test, s_test, *k) * N111, atol=1e-14)
    pol_b = polarization(e_test, film_strain(-N111, s_test, c))
    assert np.isclose(pol_b @ (-N111), -(pol @ N111), atol=1e-14)
    st001 = film_strain(N001, s_test, c)
    assert np.linalg.norm(polarization(e_test, st001)) < 1e-14
    assert np.isclose(st001[2, 2], -2*k[1]/k[0]*s_test)
    stress = np.einsum('ijkl,kl->ij', c, st)
    bulk3 = k[0] + 2*k[1]
    m111 = 6*k[2]*bulk3 / (bulk3 + 4*k[2])
    assert np.isclose(in_plane @ stress @ in_plane, m111*s_test)
    g111 = np.einsum('i,j,k,l,ijkl', N111, in_plane, N111, in_plane, c)
    assert np.isclose(g111, (k[0] - k[1] + k[2]) / 3)

# Microscopic test: charged sublattices joined by bond and angle springs
bonds0 = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)


def spring_polarization(strain):
    """Relax the anion shift u; cations are positive, so P is along -u."""
    b0 = bonds0 @ (I3 + strain).T

    def force(u):
        b = b0 + u
        f = 4 * ((np.sum(b*b, axis=1) - 3)[:, None] * b).sum(axis=0)
        for i, j in itertools.combinations(range(4), 2):
            f = f + 0.2 * 2 * (b[i] @ b[j] + 1) * (b[i] + b[j])
        return f

    u = root(force, [0.02, -0.01, 0.03], tol=1e-13).x
    assert np.max(np.abs(force(u))) < 1e-9
    return -u


def spring_slope(strain):
    return (spring_polarization(strain) - spring_polarization(-strain)) / 2


small = 1e-4
shear = np.zeros((3, 3))
shear[1, 2] = shear[2, 1] = small
e14_spring = spring_slope(shear)[0] / (2*small)
assert abs(e14_spring) > 0.01
biax = small*I3 + (-0.7*small - small) * np.outer(N111, N111)
expected = 2/np.sqrt(3) * e14_spring * (-1.7*small)
assert np.allclose(spring_slope(biax), expected*N111, rtol=1e-4, atol=1e-9)
large_001 = np.diag([0.05, 0.05, -0.04])
large_111 = 0.05*I3 - 0.09*np.outer(N111, N111)
assert np.linalg.norm(spring_polarization(large_001)) < 1e-8
assert np.linalg.norm(spring_polarization(large_111)) > 1e-3

# Worked example: GaAs, rough typical constants near room temperature
C11, C12, C44 = 119.0, 54.0, 60.0       # GPa
E14, KAPPA = -0.16, 12.9                # C/m^2, relative permittivity
S_PAR, THICK = 0.005, 10.0              # chosen strain, thickness in nm
GAP, BREAKDOWN, LATTICE = 1.42, 0.4, 0.565   # eV, MV/cm, nm
C = stiffness(C11, C12, C44)
strain111 = film_strain(N111, S_PAR, C)
strain001 = film_strain(N001, S_PAR, C)
p111 = polarization(E14, strain111) @ N111
p001 = np.linalg.norm(polarization(E14, strain001))
sheet = abs(p111) / sc.e * 1e-4

# Field from the atomic-unit law E_n = -4 pi P_n / kappa
bohr = sc.physical_constants['Bohr radius'][0]
field_unit = sc.physical_constants['atomic unit of electric field'][0]
pol_unit = sc.e / bohr**2


def field_law(p):
    return -4*np.pi * (p/pol_unit) / KAPPA * field_unit


field = field_law(p111)
drop = abs(field) * THICK * 1e-9


def coupled_film(e14):
    """Solve free-surface elasticity together with D_n = 0."""
    imposed, modes, hess, grad = film_parts(N111, S_PAR, C)
    en = np.einsum('i,ijk->jk', N111, piezo(e14))
    coup = np.einsum('jk,ajk->a', en, modes)
    eps = KAPPA * sc.epsilon_0 * 1e9
    mat = np.zeros((4, 4))
    mat[:3, :3], mat[:3, 3], mat[3, :3], mat[3, 3] = hess, -coup, coup, eps
    sol = np.linalg.solve(mat, -np.append(grad, np.sum(en*imposed)))
    strain = imposed + np.einsum('a,aij->ij', sol[:3], modes)
    return np.sum(en*strain), sol[3] * 1e9


def coupling(e14):
    e33 = 2*e14/np.sqrt(3)
    c33 = (C11 + 2*C12 + 4*C44) / 3
    return e33**2 / (c33 * KAPPA * sc.epsilon_0 * 1e9)


for e_try in (E14, 2.0):
    p_c, f_c = coupled_film(e_try)
    p_free = polarization(e_try, strain111) @ N111
    assert np.isclose(p_c, p_free / (1 + coupling(e_try)), rtol=1e-9)
    assert np.isclose(f_c, field_law(p_c), rtol=1e-6)
p_coupled = coupled_film(E14)[0]

# Second-order piezoelectricity with rough coefficients in C/m^2
B114, B124, B156 = -0.4, -3.8, -0.7


def second_order(st):
    h = np.diag(st)
    g = 2*np.array([st[1, 2], st[0, 2], st[0, 1]])
    return np.array([B114*h[i]*g[i] + B124*g[i]*(h[i-1] + h[i-2])
                     + B156*g[i-1]*g[i-2] for i in range(3)])


p_second = second_order(strain111) @ N111
assert np.linalg.norm(second_order(strain001)) < 1e-14
E14_CALC = -0.23                        # rough calculated value, C/m^2
p_alt = polarization(E14_CALC, strain111) @ N111

# Miscut, thermal mismatch and background doping
tilt = np.deg2rad(2.0)
tilted = np.cos(tilt)*N111 + np.sin(tilt)*np.array([1, 1, -2])/np.sqrt(6)
p_tilt = polarization(E14, film_strain(tilted, S_PAR, C)) @ tilted
D_ALPHA, D_TEMP, DOPING = 1e-6, 100.0, 1e15   # 1/K, K, cm^-3
thermal = D_ALPHA*D_TEMP/S_PAR
background = DOPING*THICK*1e-7

# Relaxation: film-stress work against a rough dislocation line energy
burgers = LATTICE/2*np.array([1.0, 0.0, 1.0])
b = np.linalg.norm(burgers)
b_edge = abs(burgers @ np.array([1, 1, -2])) / np.sqrt(6)
m_film = 6*C44*(C11 + 2*C12)/(C11 + 2*C12 + 4*C44)
g_film = (C11 - C12 + C44)/3
length = g_film*b**2/(4*np.pi*m_film*S_PAR*b_edge)
h_crit = brentq(lambda h: h - length*np.log(h/b), length, 1e4)
assert h_crit > THICK and drop < GAP and abs(field)*1e-8 < BREAKDOWN


def pct(x):
    return f"{100*x:.2f} %"


print("GaAs film; material constants are rough typical values")
print(f"C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"e14: {E14*100:.0f} uC/cm2")
print(f"relative permittivity: {KAPPA:.1f} (dimensionless)")
print(f"chosen in-plane strain: {pct(S_PAR)}")
print(f"chosen thickness: {THICK:.0f} nm")
print(f"[111] normal strain: {pct(N111 @ strain111 @ N111)}")
print(f"[111] tensor shear s_yz: {pct(strain111[1, 2])}")
print(f"[001] normal strain: {pct(strain001[2, 2])}")
print(f"[001] largest shear: {pct(np.max(np.abs(strain001-np.diag(np.diag(strain001)))))}")
print(f"[111] P_n: {p111*100:.4f} uC/cm2")
print(f"[111] P_n converted: {p111/sc.e*1e-20:.3e} e/angstrom^2")
print(f"[001] magnitude of P: {p001*100:.4f} uC/cm2")
print(f"[111] bound sheet density: {sheet:.2e} cm^-2")
print(f"[111] field E_n at D_n=0: {field*1e-8:.4f} MV/cm")
print(f"[111] potential-energy drop: {drop:.4f} eV")
print("Neglected effects (changes relative to P_n on [111])")
print(f"rough B114, B124, B156: {B114*100:.0f}, {B124*100:.0f}, {B156*100:.0f} uC/cm2")
print(f"second-order piezoelectric change: {pct(p_second/p111)}")
print(f"rough calculated e14: {E14_CALC*100:.0f} uC/cm2")
print(f"change if calculated e14 is used: {pct(p_alt/p111-1)}")
print(f"field back-action constant K: {coupling(E14):.5f} (dimensionless)")
print(f"change from field back-action: {pct(p_coupled/p111-1)}")
print(f"change from 2 degree miscut: {pct(p_tilt/p111-1)}")
print(f"rough expansion mismatch: {D_ALPHA:.0e} 1/K over {D_TEMP:.0f} K")
print(f"size of thermal strain change: {pct(thermal)}")
print(f"rough background doping: {DOPING:.0e} cm^-3")
print(f"background sheet density: {background:.1e} cm^-2")
print(f"background / bound sheet density: {pct(background/sheet)}")
print(f"rough breakdown field: {BREAKDOWN:.1f} MV/cm")
print(f"field / breakdown field: {abs(field)*1e-8/BREAKDOWN:.3f} (dimensionless)")
print(f"rough band gap: {GAP:.2f} eV")
print(f"drop / band gap: {drop/GAP:.3f} (dimensionless)")
print(f"rough lattice constant: {LATTICE:.3f} nm")
print(f"Burgers length, useful edge part: {b:.3f}, {b_edge:.3f} nm")
print(f"biaxial modulus M, shear modulus G: {m_film:.1f}, {g_film:.1f} GPa")
print(f"rough critical thickness: {h_crit:.0f} nm")
print("all assertions hold")
```

Output:

```
GaAs film; material constants are rough typical values
C11, C12, C44: 119, 54, 60 GPa
e14: -16 uC/cm2
relative permittivity: 12.9 (dimensionless)
chosen in-plane strain: 0.50 %
chosen thickness: 10 nm
[111] normal strain: -0.23 %
[111] tensor shear s_yz: -0.24 %
[001] normal strain: -0.45 %
[001] largest shear: 0.00 %
[111] P_n: 0.1347 uC/cm2
[111] P_n converted: 8.408e-05 e/angstrom^2
[001] magnitude of P: 0.0000 uC/cm2
[111] bound sheet density: 8.41e+11 cm^-2
[111] field E_n at D_n=0: -0.1179 MV/cm
[111] potential-energy drop: 0.1179 eV
Neglected effects (changes relative to P_n on [111])
rough B114, B124, B156: -40, -380, -70 uC/cm2
second-order piezoelectric change: 10.72 %
rough calculated e14: -23 uC/cm2
change if calculated e14 is used: 43.75 %
field back-action constant K: 0.00192 (dimensionless)
change from field back-action: -0.19 %
change from 2 degree miscut: -0.49 %
rough expansion mismatch: 1e-06 1/K over 100 K
size of thermal strain change: 2.00 %
rough background doping: 1e+15 cm^-3
background sheet density: 1.0e+09 cm^-2
background / bound sheet density: 0.12 %
rough breakdown field: 0.4 MV/cm
field / breakdown field: 0.295 (dimensionless)
rough band gap: 1.42 eV
drop / band gap: 0.083 (dimensionless)
rough lattice constant: 0.565 nm
Burgers length, useful edge part: 0.400, 0.115 nm
biaxial modulus M, shear modulus G: 175.0, 41.7 GPa
rough critical thickness: 21 nm
all assertions hold
```
